# Why off-centre tungsten widens the gap in a model of WO3

**Question.** In cubic WO3 each tungsten atom sits at the centre of six oxygen atoms. Why does the band gap grow when the tungsten moves off centre, and how does the growth depend on the displacement?

**The model and its conventions**

The lower edge of the conduction band comes from W 5d orbitals and the upper edge of the valence band from O 2p orbitals. A change of the gap can therefore come from a change in how these two sets mix. The following model isolates that mixing.

The cubic cell has edge $2D$, where $D$ is the W–O distance. Tungsten is at the origin, and the oxygens O$_x$, O$_y$, O$_z$ are at distance $D$ along the three axes. Each O$_x$ lies between two tungsten atoms, so a tungsten has an O$_x$ neighbour on its left and another on its right. The oxygens stay fixed, and every tungsten moves by the same vector.

There are five d and nine p orbitals per cell. The p site energy is zero, that of $d_{xy},d_{yz},d_{xz}$ (the $t_{2g}$ set) is $\Delta>0$, and that of the other two d orbitals (the $e_g$ set) is higher. These site energies are held fixed as tungsten moves. Only W–O hopping is kept at first. It has a part $V_\sigma<0$ for orbitals pointing along the bond and a part $V_\pi>0$ for orbitals lying sideways to it. Both fall with distance as

$$V(r)=V(D)\,(D/r)^{\eta}.$$

Symbols $V_\sigma,V_\pi$ without an argument mean the values at $D$. The nine p bands are full and the five d bands are empty.

The hopping for a general bond follows from splitting the d orbital into parts about the bond. Let $\hat r=(l,m,n)$ be the unit vector from W to O, and let $f$ be the angular function of the d orbital, for example $f=\sqrt3\,xz$.

- The σ function about the bond, $[3(\mathbf r\cdot\hat r)^2-r^2]/2$, equals 1 at $\hat r$. All other d functions about this axis vanish there, so the σ amplitude in $f$ is $f(\hat r)$.
- A π function, $\sqrt3(\mathbf r\cdot\hat r)(\mathbf r\cdot\hat t)$ with $\hat t\perp\hat r$, has gradient $\sqrt3\,\hat t$ at $\hat r$. The σ function has a gradient along $\hat r$ there, and the δ functions have none. The sideways part of $\nabla f$, divided by $\sqrt3$, is thus the π amplitude.
- Because $f$ is quadratic, $\hat r\cdot\nabla f=2f$. The sideways part is $\nabla f-2f\hat r$.

The element between this d orbital and $p_i$ is therefore

$$T_i=l_i f\,V_\sigma(r)+\frac{\nabla_i f-2f\,l_i}{\sqrt3}\,V_\pi(r),$$

with $(l_1,l_2,l_3)=(l,m,n)$. For $d_{xz}$, where $\nabla f=\sqrt3(n,0,l)$, this gives

$$T_x=\sqrt3\,l^2n\,V_\sigma+n(1-2l^2)V_\pi,$$
$$T_z=\sqrt3\,l n^2\,V_\sigma+l(1-2n^2)V_\pi,$$

and $T_y=lmn(\sqrt3V_\sigma-2V_\pi)$. The other $t_{2g}$ orbitals follow by renaming axes.

**Why the mixing vanishes in the cubic crystal**

At Gamma every cell carries the same phase, so the hoppings from a tungsten to its two O$_x$ neighbours are simply added. Take $d_{xz}$ and $p_z$. On the right $l=1$ and $T_z=V_\pi$; on the left $l=-1$ and $T_z=-V_\pi$. The lobes of $d_{xz}$ have opposite signs on the two sides while the $p_z$ orbitals have the same sign. The sum is $V_\pi-V_\pi=0$.

The same holds for every d–p pair. Under $\hat r\to-\hat r$, $f$ is unchanged while $l_i$ and $\nabla_i f$ change sign, so $T_i$ changes sign. In the cubic crystal the two bonds to each kind of oxygen are opposite and equally long, and all d–p sums vanish at Gamma. The three $t_{2g}$ levels lie at $\Delta$.

Two general facts fix the band edges, for any displacement and any wavevector.

1. A state made of d orbitals alone has mean energy at least $\Delta$. Such states span five dimensions, so by the variational principle at least five levels lie at or above $\Delta$. A state made of p orbitals alone has mean energy zero, so at least nine levels lie at or below zero. That accounts for all fourteen.
2. Five d orbitals can couple to at most five combinations of the nine p orbitals. At least four combinations stay uncoupled at energy zero.

The valence edge is thus at zero and the gap is never below $\Delta$. The cubic crystal reaches this lower bound at Gamma. Within the model, displacement can widen the gap or leave it alone, and it acts through the conduction edge.

**One axis is not enough**

Let tungsten move by $u$ along $z$. The O$_z$ above is now at distance $D-u$ and the one below at $D+u$. For $d_{xz}$ and the $p_x$ orbital of O$_z$ the opposing π hoppings no longer cancel:

$$g=V_\pi(D-u)-V_\pi(D+u).$$

The bonds to O$_x$ and O$_y$ also turn. Both have length $r=\sqrt{D^2+u^2}$ and $n=-u/r$. For O$_x$, $l=\pm D/r$; since $T_x$ contains $l^2$, the two sides add:

$$g_x=-\frac{2u}{r}\left[\sqrt3\frac{D^2}{r^2}V_\sigma(r)+\left(1-\frac{2D^2}{r^2}\right)V_\pi(r)\right].$$

For O$_y$, $l=0$ and the sum is $g_y=-(2u/r)V_\pi(r)$. The $T_z$ elements to O$_x$ are odd in $l$ and cancel; those to O$_y$ and O$_z$ vanish because $l=0$. The three $p_x$ orbitals have equal energy, so $d_{xz}$ sees one normalized combination of them with coupling

$$G=\sqrt{g^2+g_x^2+g_y^2}.$$

No other d orbital joins in: $p_x$ is odd under $x\to-x$ and even under $y\to-y$, and $d_{xz}$ is the only d orbital with both properties. The level $d_{xz}$ rises, and $d_{yz}$ rises equally by symmetry.

The level $d_{xy}$ does not. It is odd under both $x\to-x$ and $y\to-y$, and both mirrors survive the displacement. At Gamma each mirror returns an oxygen to its own site, up to a lattice translation, so a p orbital can be odd under at most one of them. With no partner, $d_{xy}$ stays at $\Delta$, and so does the gap.

For $u=0.015$ nm and the parameters listed below, the couplings have magnitudes 0.68 eV (unequal lengths), 0.88 eV (turned O$_x$ bonds) and 0.19 eV (turned O$_y$ bonds). Then $G=1.13$ eV and $d_{xz}$ rises from 2.00 to 2.51 eV, while $d_{xy}$ remains at 2.00 eV. This separates two statements: an off-centre displacement along one axis causes level repulsion, but in this model, which has no spin-orbit coupling, the fundamental gap does not widen.

**Two axes: the level that sets the gap**

Now let tungsten move by $(s,s,0)$. Two mirrors survive: $z\to-z$ and the exchange $x\leftrightarrow y$. Consider

$$d_-=\frac{d_{xz}-d_{yz}}{\sqrt2},$$

which is odd under both. No other d state has this symmetry: $d_{xy}$ and the $e_g$ orbitals are even under $z\to-z$, and the sum $(d_{xz}+d_{yz})/\sqrt2$ is even under the exchange.

Among the p orbitals, those odd under $z\to-z$ are the three $p_z$. The exchange swaps O$_x$ and O$_y$ and leaves O$_z$ in place, so the one combination odd under it is

$$P_-=\frac{p_z(\mathrm O_x)-p_z(\mathrm O_y)}{\sqrt2}.$$

The problem closes on two states. Write $T(a,b)$ for the Gamma sum between d orbital $a$ and the $p_z$ orbital of oxygen $b$. The coupling is

$$h=\tfrac12[T(xz,x)-T(xz,y)-T(yz,x)+T(yz,y)].$$

The exchange mirror gives $T(yz,y)=T(xz,x)$ and $T(xz,y)=T(yz,x)$. Hence

$$h=T(xz,x)-T(yz,x).$$

Both O$_x$ bonds lie in the plane $n=0$, where the $p_z$ element is $lV_\pi(r)$ for $d_{xz}$ and $mV_\pi(r)$ for $d_{yz}$. Each bond thus contributes $(l-m)V_\pi(r)$. The two bond vectors are

$$(D-s,\,-s,\,0),\qquad(-D-s,\,-s,\,0),$$

with lengths

$$r_1=\sqrt{(D-s)^2+s^2},\qquad r_2=\sqrt{(D+s)^2+s^2}.$$

In $l-m$ the displacement drops out of the numerator: it is $D/r_1$ for the first bond and $-D/r_2$ for the second. Therefore

$$h=\frac{D}{r_1}V_\pi(r_1)-\frac{D}{r_2}V_\pi(r_2)$$
$$\phantom{h}=V_\pi\left[\left(\frac D{r_1}\right)^{\eta+1}-\left(\frac D{r_2}\right)^{\eta+1}\right].$$

With site energies $\Delta$ and 0, the two-state problem requires $E(E-\Delta)=h^2$. Its upper root is

$$E=\frac\Delta2+\sqrt{\frac{\Delta^2}{4}+h^2}.$$

The hopping $V_\sigma$ does not enter this level.

**Why the growth starts quadratically**

Reversing $s$ exchanges $r_1$ and $r_2$, so $h$ is odd in $s$. To first order,

$$\left(\frac{D}{r_{1,2}}\right)^{\eta+1}=\left(1\mp\frac{2s}{D}+\frac{2s^2}{D^2}\right)^{-(\eta+1)/2}\simeq1\pm(\eta+1)\frac sD,$$

and the difference gives $h\simeq2(\eta+1)V_\pi s/D$. Dividing $E(E-\Delta)=h^2$ by $E$ gives $E-\Delta=h^2/E$. For $h\ll\Delta/2$ the denominator is close to $\Delta$, so

$$E-\Delta\simeq\frac1\Delta\left[\frac{2(\eta+1)V_\pi s}{D}\right]^2.$$

One power of $s$ creates the coupling. Level repulsion needs the coupling twice, from d to p and back, and this makes the square.

The factor $\eta+1$ has two sources. Unequal bond lengths change $V_\pi(r)$ by $\pm\eta V_\pi s/D$ on the two sides and contribute $\eta$. The turning of the bonds gives both of them $-m\simeq s/D$ and contributes 1. With $\eta=3.5$ the imbalance of lengths supplies $3.5/4.5=78\%$ of the coupling to first order. The opposing π hoppings are the main cause here, but not the whole of it.

**Is this the lowest level?**

The other two $t_{2g}$ levels also rise, and the answer requires their shifts. Let

$$\varepsilon=\frac{2V_\pi s}{D},\qquad t=\frac{\sqrt3V_\sigma-V_\pi}{V_\pi}.$$

To first order in $s$, the couplings of $d_{xz}$ to the $p_z$ orbitals are:

- O$_x$: $\eta\varepsilon$, from unequal lengths.
- O$_y$: $-\varepsilon$, because both bonds have $l=-s/D$ and $T_z=lV_\pi$.
- O$_z$: $-t\varepsilon$, because both bonds have $l=-s/D$, $n^2=1$ and $T_z=l(\sqrt3V_\sigma-V_\pi)$.

For $d_{yz}$ the roles of O$_x$ and O$_y$ are exchanged. The difference $d_-$ has amplitudes $\pm(\eta+1)\varepsilon/\sqrt2$ on O$_x$ and O$_y$ and none on O$_z$. The squares add to $(\eta+1)^2\varepsilon^2$, as before. The sum $(d_{xz}+d_{yz})/\sqrt2$ has amplitude $(\eta-1)\varepsilon/\sqrt2$ on each of O$_x$ and O$_y$, and $-\sqrt2\,t\varepsilon$ on O$_z$. Its squares add to $[(\eta-1)^2+2t^2]\varepsilon^2$.

The orbital $d_{xy}$ couples to three $p_y$ orbitals with $\eta\varepsilon$ (O$_x$), $-t\varepsilon$ (O$_y$) and $-\varepsilon$ (O$_z$), and to three $p_x$ orbitals in the mirrored way. In units of $\varepsilon^2/\Delta$ the shifts are

$$(\eta+1)^2,\quad(\eta-1)^2+2t^2,\quad2(\eta^2+1+t^2).$$

The third exceeds the first by $(\eta-1)^2+2t^2$, which is positive here. The second exceeds the first when $2t^2>4\eta$, that is

$$\left(\frac{\sqrt3|V_\sigma|}{V_\pi}+1\right)^2>2\eta.$$

So $V_\sigma$ does not move the lowest level, yet it decides that this level is the lowest, by pushing the others higher. For the parameters below the condition reads $22.6>7$, and the three coefficients are 20.3, 51.4 and 71.7. With $V_\sigma=0$ they would be 20.3, 8.3 and 28.5, and the second level would set the edge. Diagonalizing the full fourteen-orbital matrix at $s=10^{-4}$ nm reproduces both sets to within one part in $10^4$.

**The number**

The example uses round parameters in the rough regime of WO3: $D=0.190$ nm, $\Delta=2.0$ eV, $V_\pi=1.2$ eV, $V_\sigma=-2.6$ eV, $\eta=3.5$, with $e_g$ another 3.0 eV higher. The displacement is $s=0.015$ nm along each of two axes, 0.021 nm in total.

The two bond lengths are $r_1=0.1756$ nm and $r_2=0.2056$ nm. Then

$$h=1.2\,(1.4242-0.7019)\ \mathrm{eV}=0.867\ \mathrm{eV},$$
$$E=1+\sqrt{1+0.867^2}=2.323\ \mathrm{eV}.$$

The gap widens by 0.32 eV. This figure is sensitive to the assumed decay of the hopping: with $\eta=2.5$ or $4.5$ it would be 0.20 or 0.46 eV. On a $6\times6\times6$ grid of wavevectors, the full matrix has its lowest conduction level at Gamma, with this value.

The quadratic law gives $(2\times4.5\times1.2\times0.0789)^2/2.0=0.36$ eV, 12% more than the full widening. The coupling itself is slightly larger than its linear estimate of 0.853 eV. The excess arises because the denominator in $h^2/E$ has grown from 2.00 to 2.32 eV. At $s=0.005$ nm the law and the full result agree within 2% (0.0404 and 0.0397 eV); at 0.025 nm the law gives 1.01 eV against 0.79 eV. For $h\gg\Delta/2$ the formula tends to $E\simeq h+\Delta/2$, so the shift becomes linear in the coupling. The example, with $h$ close to $\Delta/2=1$ eV, lies between the two limits.

The composition of the edge state shows the same mixing. The p row of the two-state problem, $hc_d=Ec_p$, gives an oxygen share

$$|c_p|^2=\frac{h^2}{h^2+E^2}=0.12.$$

In the cubic crystal this share is zero at Gamma.

**What the model leaves out**

Each estimate below changes one ingredient. The first three use the same $s$; the last adds a mean square thermal displacement to $s^2$.

*Hopping between oxygens.* With rough values of 0.6 eV (σ) and −0.1 eV (π), the gap on the same grid goes from 0.60 to 0.98 eV. The valence edge is at 1.40 eV in both structures. The widening increases to 0.38 eV because $P_-$ is no longer at zero. Each O$_x$ has four O$_y$ neighbours, and their $p_z$ orbitals are coupled by −0.1 eV; the minus sign in $P_-$ turns this into $+0.4$ eV. Then $(E-2.0)(E-0.4)=0.867^2$ in eV², which gives $E=2.38$ eV. A closer partner repels more strongly.

*Spin-orbit coupling.* With a rough constant of 0.30 eV on tungsten, the conduction edge at Gamma moves from 1.81 to 2.25 eV, a rise of 0.44 eV. Spin-orbit coupling lowers the degenerate cubic level in first order. After the displacement the lowest orbital is non-degenerate and real, has no mean orbital moment, and is lowered only from second order on. The minimum also moves slightly away from Gamma, where it is lower by only 0.004 eV. Spin-orbit coupling changes the one-axis result too: for $u=0.015$ nm the edge at Gamma rises from 1.81 to 1.91 eV. In the cubic crystal the lowering is of first order because the three $t_{2g}$ orbitals are degenerate. When $d_{xz}$ and $d_{yz}$ move up, $d_{xy}$ is left alone at the bottom and is lowered only from second order on.

*Site energies.* They may also change as $s^2$, the same order as the effect itself. Point charges of $+3$ on W and $-1$ on O raise the electron energy by 0.07 eV on W and 0.19 eV on O$_z$, and lower it by 0.20 eV on O$_x$ and O$_y$. The rise on O$_z$ lifts the valence edge. The gap becomes 2.18 eV with these bare shifts and 2.29 eV if they are divided by a permittivity of 5, so the widening falls to 0.18 or 0.29 eV. The estimate omits the mixing of 5d with higher tungsten orbitals by the local field, which could push the conduction edge down. It also omits the splitting of the d and p levels by the gradient of that field, which changes at the same order in $s$ and, for rough orbital sizes, alters the widening by up to about 0.04 eV with bare charges and by less than 0.01 eV with a permittivity of 5.

*Temperature.* A tungsten vibration of roughly 20 meV has an rms amplitude of 0.004 nm per axis at 300 K. If the static quadratic law is applied to it, about 0.02 eV is added, but this is not a reliable estimate. The law assumes equal displacements along two axes, while thermal motion makes them unequal and mixes the $t_{2g}$ levels, which pushes the lowest one down. Averaging the lowest level at Gamma over parallel Gaussian displacements of this size along all three axes changes it by only −0.006 eV. This small figure is a near cancellation: unequal motion in the plane lowers the level, while motion along the third axis raises it. In the displaced structure the thermal motion thus has little net effect on the edge, and the quadratic law does not give even its sign. The same average about the cubic position raises the lowest level by about 0.03 eV, so the widening shrinks by about 0.035 eV. Real vibrations are not parallel in all cells, so these figures show only the scale.

**Beside real WO3**

The widening depends strongly on the assumption that all tungsten atoms move the same way. At room temperature WO3 is monoclinic, with tungsten displacements that largely alternate in direction and with tilted octahedra. As one alternating pattern, take a cell doubled along each axis, with untilted octahedra and the same $s$ along $x$ and $y$. Let each displacement component keep its sign along its own axis and alternate along the other two. The lowest gap on a coarse grid of wavevectors is then 2.10 eV. The widening is 0.10 eV, about a third of the value for parallel displacements. If instead every tungsten moves opposite to all six neighbours, the two bonds of each oxygen are again opposite and equally long. A d state with equal amplitude on every tungsten then has no coupling to the p orbitals, as in the cubic crystal, and the gap stays at $\Delta$. Reported measured gaps lie between about 2.6 and 3 eV, depending on the method; the 2.0 eV used here is a round model value and was not fitted to it.

The figure of 0.32 eV is therefore the hybridization part for one simple pattern, not a prediction of the gap difference between two phases. For a film, the model supports a conditional statement: at fixed site energies, distortions that displace tungsten along two axes can raise the conduction edge, by an amount that depends strongly on the sizes of the two components and on how neighbouring displacements are ordered. For parallel displacements of 0.015 nm along one axis and 0.005 nm along the other, the model gives a widening of only 0.055 eV, and when all neighbours move oppositely the widening vanishes.

## Numbers as computed

```
W-O distance D: 0.190 nm; displacement per axis s: 0.015 nm
total displacement: 0.0212 nm; s/D: 0.0789
t2g site energy DELTA: 2.00 eV; e_g extra: 3.00 eV
V_sigma: -2.60 eV; V_pi: 1.20 eV; eta: 3.5
-- one axis, u = s along z
coupling, unequal lengths: 0.6805 eV
coupling, turning sigma-pi: -0.8814 eV
coupling, turning pi: 0.1868 eV; total G: 1.1291 eV
levels xy, xz: 2.0000, 2.5082 eV
-- two axes, (s, s, 0)
near, far distance: 0.17564, 0.20555 nm
coupling h: 0.8667 eV; gap: 2.3233 eV
widening: 0.3233 eV; O 2p share: 0.1222
three t2g levels: 2.3233, 2.6443, 2.8886 eV
s (nm), h (eV), widening (eV), quadratic estimate (eV):
  0.005  0.2847  0.0397  0.0404
  0.010  0.5726  0.1524  0.1616
  0.015  0.8667  0.3233  0.3635
  0.020  1.1697  0.5389  0.6462
  0.025  1.4838  0.7893  1.0097
shift coefficients in units of (2 V_pi s/D)^2/DELTA:
  V_sigma -2.6 eV: 20.25, 51.43, 71.68
  V_sigma 0.0 eV: 20.25, 8.25, 28.50
condition: 22.59 against 2 eta = 7.00
-- neglected effects
O-O hopping sigma, pi: 0.6, -0.1 eV
  gap cubic, moved: 0.6000, 0.9795 eV
  valence edge cubic, moved: 1.4000, 1.4000 eV
spin-orbit constant: 0.30 eV; Gamma conduction edge
  cubic, moved: 1.8077, 2.2495 eV
point charges W, O: 3, -1 e; permittivity 5
  bare site shifts W, Ox, Oy, Oz: 0.0731, -0.2046, -0.2046, 0.1898 eV
  gap with bare shifts: 2.1763 eV
  gap with screened shifts: 2.2935 eV
thermal: mode 20 meV, 300 K, rms 0.00393 nm
  added widening, quadratic law: 0.0249 eV
antipolar order, same s: gap 2.1024 eV, widening 0.1024 eV
```
